How area lowers the breakdown-limited energy density of a linear capacitor

**Problem**

A capacitor with a linear dielectric offers a simple baseline against which an antiferroelectric energy-storage capacitor can be judged. The stored energy is limited by the field at which the film breaks down, and that field depends on the area tested.

Take a film of thickness d and constant relative permittivity εr. A small device of area A₀ survives a field E with probability

S₁(E) = exp[−(E/E₀)^b],

where b is the Weibull shape parameter and E₀ a field scale. A large device has area N A₀. It behaves as N independent copies of the small one, placed side by side under the same field, and it fails when the first copy fails. Thickness, material, temperature and the rate at which the field is raised are the same for both sizes.

The characteristic breakdown field Ec of a size is the field by which a fraction 1 − 1/e, or 63.2 percent, of nominally equal devices have failed. The characteristic breakdown-limited energy density uc is the energy per volume of dielectric stored at Ec.

(a) Find Ec as a function of N.

(b) Show that for b = 10 and N = 10⁴ the energy density uc falls to about 16 percent of its small-device value.

(c) Does the ratio change if the mean energy density at breakdown, or the value reached at one percent failures, is used instead? What happens to the total energy?

(d) Evaluate the result for a 10 nm film with εr = 20 and E₀ = 5 MV/cm, enlarged from 100 μm² to 1 mm².

(e) Estimate how edge failures, uneven defect density, a voltage-dependent capacitance and tunnelling affect the answer.

(f) Does the same ratio hold for an antiferroelectric film?

**Solution**

**(a) The characteristic field**

The large device survives if every one of its N parts survives. The parts are independent, so their survival probabilities multiply:

S_N(E) = [S₁(E)]^N = exp[−N (E/E₀)^b].

This is again a Weibull law with the same shape b. Only its field scale has moved. At the characteristic field the surviving fraction is 1/e, so the exponent equals −1:

N (Ec/E₀)^b = 1.

Dividing by N and taking the b-th root gives

Ec(N) = E₀ N^(−1/b).

For N = 1 this is E₀, which identifies E₀ as the characteristic field of the small device.

The physical content is that a larger area contains more candidates for the weakest spot. The shape b measures how widely the strengths of the parts are spread. For large b they are nearly equal, the weakest of many is hardly weaker than a typical one, and Ec tends to E₀ as b → ∞ at fixed N. For small b the low-field tail is long and a large area searches it effectively.

**(b) The energy density**

The work done per volume in charging a dielectric is the integral of E dD, where D is the electric displacement. With D = ε₀εr E and constant εr, dD = ε₀εr dE, and

u(E) = ∫₀^E ε₀εr E′ dE′ = ½ ε₀εr E².

Inserting Ec(N) gives

uc(N) = ½ ε₀εr E₀² N^(−2/b) = uc(1) N^(−2/b).

The permittivity and E₀ cancel in the ratio. The exponent is twice that of the field because the energy is quadratic in the field. With b = 10 and N = 10⁴,

uc(N)/uc(1) = (10⁴)^(−2/10) = 10^(−0.8) = 0.1585.

The energy density therefore falls to about 16 percent, as was to be shown. The field itself falls to 10^(−0.4) = 0.398 of its former value, and the square of this number is the energy ratio.

**(c) Other measures, and the total energy**

Let u_b be the energy density at which a given device breaks down. Since u increases with E, a device survives to energy density u precisely when it survives to the corresponding field. From the quadratic law, E/Ec = (u/uc)^(1/2), so

P(u_b > u) = exp[−(E/Ec)^b] = exp[−(u/uc)^(b/2)].

The energy density is thus Weibull distributed too, with shape b/2 = 5 and scale uc. In particular, 63.2 percent of devices have failed by uc, so the name "characteristic" fits the energy as well as the field.

The mean of a non-negative quantity is the integral of its survival probability, as integration by parts shows. Hence

⟨u_b⟩ = ∫₀^∞ exp[−(u/uc)^(b/2)] du.

Set t = (u/uc)^(b/2). Then u = uc t^(2/b) and du = uc (2/b) t^(2/b−1) dt, which gives

⟨u_b⟩ = uc (2/b) ∫₀^∞ t^(2/b−1) e^(−t) dt = uc (2/b) Γ(2/b) = uc Γ(1 + 2/b).

For b = 10 the factor Γ(1.2) is 0.918.

A designer cares more about a low failure fraction F. Setting the survival probability equal to 1 − F and taking the logarithm gives (u_F/uc)^(b/2) = −ln(1 − F), and so

u_F = uc [−ln(1 − F)]^(2/b).

For F = 0.01 and b = 10 the factor is 0.399. Neither factor contains N. The mean and the one-percent value therefore fall in the same ratio, 0.1585, as the characteristic value.

The total energy is the energy density times the volume. The volume grows by N at fixed thickness, so

Uc(N)/Uc(1) = N · N^(−2/b) = N^(1−2/b) = 10^(3.2) ≈ 1585.

The large capacitor stores more energy, but far less than ten thousand times more. The exponent shows a limiting case: at b = 2 the loss in energy density would cancel the gain in volume, and for b < 2 a larger device would store less in total.

**(d) Numbers for a thin film**

The small-device field is 5 MV/cm = 5 × 10⁸ V/m. Its characteristic energy density is

uc(1) = ½ × 8.854 × 10⁻¹² F/m × 20 × (5 × 10⁸ V/m)² = 2.214 × 10⁷ J/m³ = 22.1 J/cm³.

After enlargement,

Ec = 5 MV/cm × 0.3981 = 1.99 MV/cm,

uc = 22.14 J/cm³ × 0.1585 = 3.51 J/cm³.

Across 10 nm these fields correspond to 5.0 V and 1.99 V. The mean energy densities are 20.3 and 3.22 J/cm³. If one percent of devices may fail during the ramp, the values are 8.82 and 1.40 J/cm³. The step from the characteristic value of a small test device to a one-percent value for a large one thus combines two reductions, one for area and one for the failure fraction.

The small device has a dielectric volume of 10⁻⁶ cm² × 10⁻⁶ cm = 10⁻¹² cm³ and stores 22.1 pJ. The large one has 10⁻⁸ cm³ and stores 35.1 nJ. Electrodes and substrate are not counted in these volumes.

**(e) What the simple model leaves out**

*The shape parameter.* The ratio depends strongly on b. At the same N it is 10.0 percent for b = 8 and 21.5 percent for b = 12. A common change of E₀, for example with temperature, cancels in the ratio. A change of b does not.

A real distribution may also fail to have one shape at all fields. Write the small-device survival as exp[−H(E)], with H increasing. The characteristic field then obeys N H(Ec) = 1, or ln N + ln H(Ec) = 0. Differentiating with respect to ln N gives

d ln Ec/d ln N = −1/b_loc, where b_loc = d ln H/d ln E at Ec.

If a second population of defects makes b_loc smaller at low fields, a large device feels it more, and the energy density falls faster than the law with constant b predicts. A measurement on small devices alone may not reveal this tail.

*Edge failures.* Suppose that a share f of the small device's failure exponent comes from its perimeter, with the same b. For devices of similar outline the perimeter grows as √N, so N is replaced by

M = (1 − f) N + f √N.

For f = 0.5, M = 5000 + 50 = 5050, and the energy ratio is M^(−2/b) = 5050^(−0.2) = 18.2 percent. The fall is slightly weaker because edge sites multiply more slowly than area sites.

*Uneven defect density.* Let the failure exponent be multiplied by a random factor λ with mean one, to describe richer and poorer regions of the film. Take a gamma distribution with parameter k, whose probability density is k^k λ^(k−1) e^(−kλ)/Γ(k). With h = (E/E₀)^b, the average survival of a small device is

⟨e^(−λh)⟩ = [k^k/Γ(k)] ∫₀^∞ λ^(k−1) e^(−(k+h)λ) dλ = (1 + h/k)^(−k).

Setting this equal to 1/e gives the characteristic exponent

h* = k (e^(1/k) − 1),

which is 1.297 for k = 2.

There are two limits. If λ is common to a whole device, whatever its size, the large device has h replaced by N h. Its characteristic field obeys N (Ec/E₀)^b = h*, whereas the small one obeys (Ec/E₀)^b = h*. The ratio N^(−2/b) is unchanged, although the parts are no longer statistically independent. What matters here is that survival depends on area and field through the product N E^b.

If instead λ is drawn afresh for each part, the large device averages over it. The condition becomes (1 + h/k)^(−kN) = 1/e, so h = k (e^(1/(kN)) − 1) ≈ 1/N for large N. Relative to the small device's h*, the energy ratio is

(N h*)^(−2/b) = 0.1585 × 1.297^(−0.2) = 15.0 percent.

*Voltage-dependent capacitance.* Let the differential capacitance be C = C₀(1 + aV²). The stored energy is

∫₀^V C₀(1 + aV′²) V′ dV′ = ½ C₀V² (1 + aV²/2).

With the rough value a = 1000 ppm/V², the bracket is 1.0125 at 5.0 V and 1.002 at 1.99 V. The ratio becomes 15.7 percent, a small correction.

*Tunnelling.* At high field, electrons can tunnel from the electrode through the triangular top of the barrier. Let φ be the barrier height, m the electron mass in the film, m₀ the free mass used for the electrode, and q the elementary charge. At distance x the barrier is φ − qEx. The semiclassical transmission is e^(−B), with

B = (2/ħ) ∫₀^(φ/qE) √[2m(φ − qEx)] dx = 4√(2m) φ^(3/2)/(3ħqE).

To obtain a current, count the electrons that arrive at zero temperature. Those with energy w below the Fermi level in their motion normal to the film supply a current q m₀ w dw/(2π²ħ³) per area. If the effect of the mass difference on motion parallel to the film is neglected, they see a barrier φ + w. To first order in w the exponent rises by w/c, where

1/c = dB/dφ = 2√(2mφ)/(ħqE).

Since ∫₀^∞ w e^(−w/c) dw = c², the current density is

J = [q m₀ c²/(2π²ħ³)] e^(−B) = [q³E² m₀/(16π²ħ m φ)] e^(−B).

This is the Fowler–Nordheim form. With rough values φ = 2 eV and m = 0.2 m₀, it gives about 3 A/cm² at 5 MV/cm and 2 × 10⁻¹² A/cm² at 1.99 MV/cm. In the second case the voltage is just below φ/q, so the film ends slightly before the tip of the triangle. For electrons at the Fermi level, the part of B cut off is a fraction (1 − 1.991/2)^(3/2), below one part in a thousand. Electrons below the Fermi level lose more of their barrier, and with the finite thickness kept for all of them the zero-temperature current at 1.99 MV/cm is about 3 × 10⁻¹² A/cm².

Temperature matters more at the lower field, where c is only slightly larger than the thermal energy at 300 K. Including thermally excited electrons and the finite film thickness raises the current there to about 1 × 10⁻¹¹ A/cm², while at 5 MV/cm it remains between 3 and 4 A/cm². These values use the semiclassical transmission; the exact transmission through the same barrier, for an electrode Fermi energy of 5 eV, gives currents at 300 K that are 1.5 to 2 times larger. If the momentum parallel to the film is conserved, both currents are lower by the factor m/m₀ = 0.2. The barrier height matters far more. Because B is large, a change of φ by only 0.2 eV changes the current at 300 K by a factor of about 15 at 5 MV/cm and by a factor of 200 to 500 at 1.99 MV/cm. Lowering of the barrier by image charges, left out here, would raise both currents, if the optical relative permittivity is 4, by about 3 times at the higher field and, at the lower one, by about 12 times at 300 K (16 times at zero temperature) when the images in both electrodes are counted, or about 4 times with the image in the injecting electrode alone. The currents, and the decay times that follow from them, therefore illustrate the strong dependence on field and are not predictions for a particular film.

If the charged capacitor is disconnected, charge conservation gives ε₀εr dE/dt = −J. With the zero-temperature Fowler–Nordheim currents, the initial decay time ε₀εr E/J is about 3 μs for the small device and 2 × 10⁶ s for the large one; at 300 K the second value drops to about 3 × 10⁵ s. The decay slows as the field falls, so the small device loses half its energy only after about 0.2 ms. Within this estimate, the 22.1 J/cm³ of the small device is available for short pulses, not for long storage. Tunnelling does not change ½ε₀εrE² at a given field, so the breakdown ratio stands. It does mean that, where long holding is required, leakage may limit the small device before breakdown does, and the comparison of usable energies is then a different one. Conduction through traps is not included and can make the decay faster, especially at the lower field.

*The real case.* The chosen permittivity, breakdown field and thickness are rough values for a hafnia-like film, not data for a particular sample. The value b = 10 is a premise of the exercise; a real process needs its own measured distribution. For the values used here, an uncertainty of two in b moves the result most, from about 16 percent to between 10 and 22 percent. A larger edge share can matter more: f = 0.9 gives 25 percent, and failure only at the edge gives 40 percent. A defect population with a longer low-field tail acts the other way and can lower the ratio well below 16 percent. Extrapolation over four decades in area should therefore be supported by breakdown data from several areas. Extrapolation to ever smaller areas fails as well, since N^(−1/b) would grow without bound while a real film has a finite intrinsic strength.

**(f) An antiferroelectric film**

The factor N^(−2/b) used the quadratic energy of a linear dielectric. An antiferroelectric has little polarization at low field, switches to a polar state at a forward field Ef, and returns at a lower field Eb. Model it by the linear response above plus a polarization Ps that appears at Ef and disappears at Eb.

The useful quantity is the energy returned on discharge. As the field falls from Emax to zero, the linear part returns ½ε₀εrEmax². If the film had switched, the polarization Ps is released at field Eb and returns a further Ps Eb. Thus

u_rec = ½ε₀εrEmax² + Ps Eb for Emax > Ef,

u_rec = ½ε₀εrEmax² for Emax < Ef.

On charging, the polarization costs Ps Ef, so the difference Ps(Ef − Eb) is lost as heat in each cycle that switches the film.

Take rough zirconia-like values Ef = 2.5 MV/cm, Eb = 1.0 MV/cm and Ps = 15 μC/cm². For a clean comparison, keep εr = 20 and the same breakdown law. In these units 1 μC/cm² × 1 MV/cm = 1 J/cm³. The small device reaches 5 MV/cm, switches, and returns

22.1 + 15 × 1.0 = 37.1 J/cm³.

The large device has a characteristic breakdown field of 1.99 MV/cm, below Ef. It does not switch before reaching that field and returns 3.51 J/cm³, the same as the linear film. The ratio is 3.51/37.14 = 9.45 percent, not 16 percent. Unlike in the linear film, it also depends on the measure chosen: at one percent failures the returned energies are 8.82 + 15 = 23.8 and 1.40 J/cm³, a ratio of 5.9 percent. A narrow symmetric spread of the switching fields, well separated from both maximum fields, leaves these values unchanged, because the mean release field is still Eb. A broad spread does not. If the forward and backward fields of different regions vary independently, each with a standard deviation of 0.5 MV/cm, part of the large film already switches at 1.99 MV/cm. It then returns about 5.8 J/cm³, and the ratio is near 16 percent, close to the linear value only by coincidence. If regions with a backward field above their forward field are excluded, the values are 5.5 J/cm³ and 15 percent; if instead both fields of a region shift together, they are 4.1 J/cm³ and 11 percent. For a real film the ratio should therefore be taken from measured polarization loops at the two maximum fields.

The loss does not follow a single power of area. For sharp switching, assumed in the rest of this part, it has a step. The characteristic field reaches Ef when N = (E₀/Ef)^b = 2¹⁰, about a thousand. Below this size the term Ps Eb is retained, and the returned energy falls less steeply, in relative terms, than in the linear film. Above it the switching contribution is absent at the characteristic field. In this model, the advantage of an antiferroelectric over a linear film with the same permittivity and breakdown law survives enlargement only while the device can be driven safely above Ef. For a low failure fraction the permitted field is lower than Ec, and the largest useful area is much smaller. If one percent of devices may fail by the time the field reaches Ef, the limit is N = −ln(0.99) × 2¹⁰ ≈ 10, not about a thousand. This limit applies to a single ramp. If damage accumulates over repeated charging, the permitted area is smaller still, so a storage capacitor also needs endurance data.

Numbers in the example were calculated in double precision.
